# How a small effusion orifice coats a flat parallel substrate

**Q.** A hot cell in a vacuum chamber leaks atoms through a small hole towards a flat wafer that faces it. I would expect the inverse-square law to describe the film: distance grows towards the edge, and the flux falls accordingly. Is anything more needed?

**A.** Distance is one part of it. The hole does not emit equally in all directions, and the wafer receives the outer atoms obliquely. Let me fix the geometry first.

The orifice has area $A$ and radius $a$. The substrate plane is parallel to the orifice plane at distance $h$. A substrate point at lateral distance $R$ from the common normal is seen from the orifice at angle $\theta$ to that normal, so
$$\tan\theta=\frac{R}{h},\qquad r=\sqrt{h^2+R^2}=\frac{h}{\cos\theta},$$
where $r$ is the distance from orifice to point. By flux $J$ I mean atoms arriving per unit area of substrate and per unit time.

I assume that $a\ll h$, that the orifice wall is much thinner than $a$, that the hole is much smaller than the evaporating surface and the cross-section of the cell, and that the mean free path in the cell is much longer than the orifice width. The gas behind the hole then stays practically undisturbed. Atoms fly straight to the substrate, and every one that arrives stays there.

**Q.** The gas in the cell is isotropic. Why should the emission through the hole not be isotropic too?

**A.** Because density and crossing rate are different things. Let $n$ be the number density and $F(v)$ the normalized distribution of speeds. The density of atoms with speed in $dv$ and direction in the solid angle $d\Omega$ is
$$n\,F(v)\,dv\,\frac{d\Omega}{4\pi}.$$
Those that cross the hole during $dt$ fill a slanted cylinder with base $A$ and slant length $v\,dt$. Its height is $v\,dt\cos\theta$, so its volume is $A\,v\cos\theta\,dt$. Multiplying density by volume, dividing by $dt$ and integrating over speeds gives the emission rate
$$d\dot N=\frac{A\,n\,\bar v}{4\pi}\cos\theta\,d\Omega,\qquad \bar v=\int_0^\infty vF(v)\,dv .$$
Seen from an oblique direction, the hole has the projected area $A\cos\theta$. That is the first cosine.

**Q.** What fixes the prefactor in terms of quantities I can set?

**A.** Integrate over the forward hemisphere, with $d\Omega=2\pi\sin\theta\,d\theta$:
$$\int\cos\theta\,d\Omega=2\pi\int_0^{\pi/2}\sin\theta\cos\theta\,d\theta=\pi .$$
The total effusion rate per unit orifice area is therefore $\Gamma=n\bar v/4$, and the emission law becomes
$$d\dot N=\frac{\Gamma A}{\pi}\cos\theta\,d\Omega .$$
For a Maxwell gas of atomic mass $m$ at temperature $T$, put $b=m/(2kT)$, with $k$ the Boltzmann constant. Then $F=4\pi(b/\pi)^{3/2}v^2e^{-bv^2}$. With $\int_0^\infty v^3e^{-bv^2}dv=1/(2b^2)$,
$$\bar v=4\pi\left(\frac b\pi\right)^{3/2}\frac1{2b^2}=\frac{2}{\sqrt{\pi b}}=\sqrt{\frac{8kT}{\pi m}} .$$
The ideal-gas law $n=p/(kT)$ then gives
$$\Gamma=\frac{p}{4kT}\sqrt{\frac{8kT}{\pi m}}=\frac{p}{\sqrt{2\pi mkT}},$$
where $p$ is the vapour pressure in the cell. The angular law needed isotropy alone; the Maxwell distribution sets the amount.

**Q.** Now put the flat wafer in the way.

**A.** A substrate element $dS$ has its normal along the common normal, so the atoms reach it at the same angle $\theta$. It presents the area $dS\cos\theta$ to them and subtends $d\Omega=dS\cos\theta/r^2$. Hence
$$J=\frac{d\dot N}{dS}=\frac{\Gamma A}{\pi}\,\frac{\cos\theta\,\cos\theta}{r^2}.$$
On this plane $1/r^2=\cos^2\theta/h^2$, and so
$$J(\theta)=J_0\cos^4\theta,\qquad J_0=\frac{\Gamma A}{\pi h^2}=\Gamma\,\frac{a^2}{h^2}.$$
One cosine comes from emission, one from oblique reception, and two from distance. Your inverse-square law accounted for the last two.

**Q.** Then the fourth power belongs to the flat plate as much as to the source?

**A.** Yes. On a hemisphere centred on the orifice, $r$ is constant and incidence is normal, so one cosine is left. On a sphere of radius $\rho$ that touches the orifice plane at the orifice, the chord is $r=2\rho\cos\theta$. The two radii and the chord form an isosceles triangle, so the incidence angle is again $\theta$. Then
$$J=\frac{\Gamma A}{\pi}\frac{\cos^2\theta}{4\rho^2\cos^2\theta}=\frac{\Gamma A}{4\pi\rho^2},$$
which is uniform.

If instead a point source sent $\dot N$ atoms per unit time isotropically into the forward hemisphere, the rate per solid angle would be $\dot N/(2\pi)$. The flat plate would receive $\dot N\cos^3\theta/(2\pi h^2)$. The extra power for the orifice is the crossing-rate factor.

**Q.** I am still uneasy about that factor. Fast atoms cross more often, and they also spend less time in flight. Could something have been counted twice?

**A.** Count at the substrate instead, without using the emission law. In steady, force-free flight the density in position and velocity space is constant along each trajectory. At the substrate point $(R,0,h)$ it therefore has its Maxwell value for velocities whose backward path passes through the hole, and is zero for all others.

An atom that left the orifice point $(x',y',0)$ has
$$v_x=v_z\frac{R-x'}{h},\qquad v_y=-v_z\frac{y'}{h}.$$
At fixed $v_z$, the orifice area $dx'dy'$ thus corresponds to the velocity area $dv_xdv_y=(v_z/h)^2dx'dy'$. For a small hole, $v_x^2+v_y^2\simeq v_z^2R^2/h^2$. The arrival flux is the integral of $v_z$ times the velocity density:
$$J=\frac{nA}{h^2}\left(\frac b\pi\right)^{3/2}\int_0^\infty v_z^3\,e^{-bv_z^2(1+R^2/h^2)}\,dv_z .$$
The integral has the form used above, with $b$ replaced by $b(1+R^2/h^2)=b/\cos^2\theta$. Its value is $\cos^4\theta/(2b^2)$, so
$$J=\frac{nA}{2\pi^{3/2}h^2\sqrt b}\cos^4\theta .$$
Since $\Gamma=n\bar v/4=n/(2\sqrt{\pi b})$, the prefactor is $\Gamma A/(\pi h^2)=J_0$. Both the power and the amount agree, so nothing was counted twice.

**Q.** A grower measures positions on a wafer, not angles. What does the law say there?

**A.** With $\cos^2\theta=h^2/(h^2+R^2)$,
$$J(R)=\frac{J_0}{(1+R^2/h^2)^2}\simeq J_0\left(1-\frac{2R^2}{h^2}\right)\quad(R\ll h).$$
The centre is flat to first order in $R$. Far out, for $R\gg h$, the flux falls as $J_0h^4/R^4$.

The number landing inside radius $R$ follows with $s=R'^2$:
$$\int_0^R J\,2\pi R'\,dR'=\pi J_0h^4\int_0^{R^2}\frac{ds}{(h^2+s)^2}=\pi J_0h^2\frac{R^2}{h^2+R^2}=\Gamma A\sin^2\theta .$$
As $R\to\infty$ this tends to $\Gamma A$, so an infinite plate catches everything emitted. Division by $\pi R^2$ gives the mean flux over the disc, $J_0\cos^2\theta$, with $\theta$ taken at its edge.

**Q.** Show me the size of this for an actual growth process.

**A.** Take gallium for the growth of GaAs, from a cell assumed to have a thin orifice, with rough illustrative inputs: cell temperature 1270 K, gallium pressure $2.0\times10^{-3}$ Torr, orifice radius 5.0 mm, distance 150 mm and wafer radius 25 mm. The atomic mass is 69.723 u.

The gas law gives $n=1.521\times10^{13}$ cm$^{-3}$, and the mean speed is 621 m/s. Hence
$$\Gamma=\frac{n\bar v}{4}=2.36\times10^{17}\ \mathrm{cm^{-2}s^{-1}} .$$
Multiplication by $A=0.785$ cm$^2$ gives $1.854\times10^{17}$ atoms per second, and
$$J_0=\frac{1.854\times10^{17}\ \mathrm{s^{-1}}}{\pi(15\ \mathrm{cm})^2}=2.62\times10^{14}\ \mathrm{cm^{-2}s^{-1}} .$$

With arsenic in excess and all gallium incorporated, gallium sets the growth rate. The cubic cell of GaAs, with edge about 0.565 nm, holds four gallium atoms. Each atom adds a quarter of the cell volume, so the central growth rate is $J_0(0.565\ \mathrm{nm})^3/4$, or about 426 nm/h.

At the wafer edge $R/h=1/6$ and $\theta=9.46^\circ$. There
$$\frac{J}{J_0}=\left(\frac{36}{37}\right)^2=0.947,$$
so the rate is 403 nm/h and the film is 5.3 % thinner than at the centre. At half the wafer radius the ratio is 0.986. The small-radius formula gives an edge drop of $2/36=5.6$ %, slightly too large because the next term of the expansion, $+3R^4/h^4$, is positive.

The wafer catches $\sin^2\theta=1/37$, or 2.7 %, of the emitted gallium. Its mean flux is $0.973J_0$.

**Q.** Could I simply move the wafer back until the film is uniform enough?

**A.** You can, at a price. For an edge drop of 1 %, set $(1+R^2/h^2)^{-2}=0.99$ and solve:
$$h=\frac{R}{\sqrt{0.99^{-1/2}-1}}=352\ \mathrm{mm}.$$
With cell and orifice unchanged, the central flux falls to $(150/352)^2=0.18$ of its former value, and the growth rate to about 77 nm/h.

Since $J_0=\Gamma a^2/h^2$, enlarging the orifice radius in proportion to $h$ restores the rate at the same vapour pressure. The radius would become about 12 mm, and the opening would be wider compared with the mean free path and with the melt surface that must replace the escaping atoms. Raising the pressure instead shortens that path. Either way, the undisturbed-gas assumption becomes weaker.

**Q.** Your hole is already 10 mm wide. Is it really a point?

**A.** Its width gives a small correction that can be calculated. A patch of the hole at polar coordinates $(\rho,\phi)$ contributes in proportion to $h^2/s^4$, where $s$ is its distance from the substrate point. Write $D=h^2+R^2$ and
$$s^2=D+\epsilon,\qquad \epsilon=\rho^2-2R\rho\cos\phi .$$
Expand $s^{-4}=D^{-2}(1-2\epsilon/D+3\epsilon^2/D^2+\dots)$ and average over the disc. Since $\langle\rho^2\rangle=a^2/2$ and the cosine averages to zero, $\langle\epsilon\rangle=a^2/2$. To leading order $\langle\epsilon^2\rangle=4R^2(a^2/2)(1/2)=a^2R^2$. The relative correction to $J$ is therefore
$$\delta=-\frac{a^2}{D}+\frac{3a^2R^2}{D^2}=\frac{a^2}{h^2}\cos^2\theta\,(3\sin^2\theta-1).$$
For $a/h=1/30$ it is $-0.11$ % at the centre and $-0.10$ % at the edge. The two nearly cancel in the thickness ratio.

**Q.** A real orifice plate also has thickness. Surely its wall casts a shadow?

**A.** It does, and here the shadow matters more than the width. Let the wall be 0.5 mm thick. Seen at the edge angle, the front and back rims are displaced by $s_w=0.5\ \mathrm{mm}/6=0.083$ mm. For $s_w\ll a$ the hidden crescent has area
$$\int_{-\pi/2}^{\pi/2}a\,s_w\cos\phi\,d\phi=2as_w,$$
which is a fraction $2s_w/(\pi a)=1.1$ % of the opening. This treats the rays as parallel. At finite distance the back rim also looks slightly smaller than the front one, which dims the centre as well, and atoms re-emitted by the wall refill part of the shadow. Both effects reduce the difference between edge and centre. Taken alone, the shadow could therefore raise the edge drop from 5.3 % to at most about 6.3 %. A channel as long as it is wide needs a different calculation: direct flight is then blocked at large angles, and wall re-emission shapes the beam.

**Q.** What about collisions? You have a dense vapour on one side and an arsenic atmosphere on the other.

**A.** Inside the cell, with a rough gallium collision diameter $d=0.40$ nm, the mean free path is
$$\lambda=\frac{1}{\sqrt2\,n\pi d^2}=93\ \mathrm{mm},$$
about nine times the orifice diameter. The assumption on the free path is reasonable, though not extreme. The assumption on the cell size is a separate one. A path of 93 mm is longer than a usual cell, so atoms reach the hole straight from the melt or from the walls, and the walls return less than the melt once the hole is a sizeable part of the cross-section. The profile derived here then holds where every wafer point sees melt through the whole hole. For a melt at depth $H$ this needs a melt radius of at least $a+(R+a)H/h$, which is 15 mm for $H=50$ mm. In a narrower cell the edge drop is larger than 5.3 %. Even at this width the wide-angle emission is weakened, so the total falls below $\Gamma A$.

In front of the orifice the beam thins out. On the axis at distance $z$ its density is $n$ times the fraction of all directions filled by the hole:
$$n(z)=\frac n2\left(1-\frac{z}{\sqrt{z^2+a^2}}\right),\qquad \int_0^h n(z)\,dz=\frac n2\left(h+a-\sqrt{h^2+a^2}\right)\simeq\frac{na}{2}.$$
Multiplied by $\sqrt2\pi d^2$, this gives a collision probability near $a/(2\lambda)$; with the full column it is 2.6 %. The factor $\sqrt2$ is borrowed from a gas with random directions. Atoms in the beam all move forward and meet less often, so this estimate is on the high side.

For arsenic I take a uniform gas at $10^{-5}$ Torr and 300 K, with molecules of rough diameter 0.50 nm, treated as at rest. The mean of the two diameters, 0.45 nm, sets the cross-section. About 3.0 % of the gallium atoms then collide on the way to the centre. The path to the edge is only 2 mm longer, so if every collision removed an atom, the edge-to-centre ratio would fall by a mere 0.04 %. Scattered atoms that still land could alter the profile in a way this estimate does not describe.

**Q.** And gravity, or gallium leaving the hot wafer again?

**A.** For a horizontal beam, an atom at the mean speed needs $t=h/\bar v$ to cross and falls by $gt^2/2=0.29$ µm, where $g$ is the acceleration of gravity. That is negligible on a wafer 50 mm across.

For re-evaporation at a substrate temperature of 850 K, I scale the pressure over liquid gallium with a rough evaporation energy $E=2.75$ eV:
$$p_s=p\,\exp\left[-\frac Ek\left(\frac1{850\ \mathrm K}-\frac1{1270\ \mathrm K}\right)\right].$$
Inserted in $p_s/\sqrt{2\pi mkT}$ at 850 K, this gives a loss of about 0.5 % of $J_0$. It stands in for the loss from growing GaAs, whose surface is not liquid gallium. If the wafer temperature is uniform, the loss is nearly the same everywhere and, at this size, hardly changes the profile. It rises steeply with temperature: the same formula gives about eight times as much at 900 K.

**Q.** An MBE chamber has several cells pointed at one wafer. They cannot all face it squarely.

**A.** That breaks the parallel geometry, and it is the largest effect I can size here. Keep the cell axis aimed at the wafer centre at distance $h$, but tilt the wafer normal by $\beta$ from that axis. Let $u$ be the wafer coordinate along the tilt and $w$ the one across it. With $z$ along the cell axis, a wafer point and the wafer normal are
$$\mathbf P=(u\cos\beta,\;w,\;h+u\sin\beta),\qquad \mathbf N=(-\sin\beta,\;0,\;\cos\beta).$$
Then $r^2=h^2+2hu\sin\beta+u^2+w^2$. The emission cosine is $(h+u\sin\beta)/r$. In $\mathbf P\cdot\mathbf N$ the terms in $u$ cancel, which leaves the reception cosine $h\cos\beta/r$. Therefore
$$\frac{J}{J_0}=\frac{h^3\cos\beta\,(h+u\sin\beta)}{r^4},$$
which returns to $\cos^4\theta$ at $\beta=0$.

For $\beta=30^\circ$ the central flux is $0.866J_0$. Relative to that centre, the near edge ($u=-25$ mm) receives 1.236 and the far edge 0.759. A stationary wafer would be strongly wedge-shaped.

**Q.** So the wafer is rotated. Does that bring back your fourth power?

**A.** No, it gives a flatter profile. Averaging the formula numerically over 720 equally spaced azimuths at $R=25$ mm gives an edge-to-centre ratio of 0.972. The drop is 2.8 %, against 5.3 % without tilt.

An expansion shows why. Put $x=R/h$, $S=\sin\beta$ and $u=R\cos\varphi$. Relative to the centre,
$$\frac{1+xS\cos\varphi}{(1+2xS\cos\varphi+x^2)^2}\simeq1-3xS\cos\varphi-2x^2+8x^2S^2\cos^2\varphi .$$
The last coefficient is $12-4$: twelve from the square of the linear term in the denominator, minus four from its product with the numerator. Over a full turn $\cos\varphi$ averages to zero and $\cos^2\varphi$ to one half, which leaves
$$1-2x^2(1-2\sin^2\beta).$$
At $30^\circ$ the bracket is one half, so tilt with rotation halves the leading drop. At this order the drop would vanish at $45^\circ$, for a cell aimed at the centre and $h$ held fixed.

**Q.** How far would you trust these numbers for a working gallium cell?

**A.** The growth rate of 426 nm/h is proportional to a vapour pressure that is itself a rough input; tabulated values for liquid gallium at 1270 K lie nearer $3.7\times10^{-3}$ Torr, and $2.0\times10^{-3}$ Torr is reached at about 1240 K. The untilted profile does not depend on that pressure while the assumptions hold. Among the departures from the ideal geometry sized here, the 30° tilt matters most: on a stationary wafer the near edge receives about 24 % more than the centre and the far edge about 24 % less, and on a rotating one the edge drop is 2.8 % instead of 5.3 %. Gallium cells for film growth commonly have a wide, open, conical crucible instead of a small thin orifice. The beam then depends on wall shape and melt level, and the present model gives no figure for that change. For such a cell, the profile has to be measured or calculated from the actual crucible.
